# Peak cohesive stress from the universal binding law, tested on MgO cleavage: a numerical check

```python
# Result under test: the separation energy per area
#     E(x) = -2*gamma*(1 + x/l)*exp(-x/l)
# gives the tensile stress dE/dx a single maximum 2*gamma/(e*l) at x = l.
# x: opening beyond equilibrium, l: decay length, gamma: energy per area of
# one surface, k: stress per opening at x = 0, d: spacing of atomic planes,
# C11: modulus for strain normal to the planes with no lateral strain.
# Example: MgO (001) cleavage in a rigid-ion model (Coulomb forces plus
# exponential nearest-neighbour repulsion), which does not use E(x) above.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def universal_energy(x, two_gamma, length):
    return -two_gamma * (1 + x / length) * np.exp(-x / length)


def slope(energy, x, scale):
    """First derivative of an analytic energy by a complex step."""
    step = 1e-20 * scale
    return np.imag(energy(x + 1j * step)) / step


def find_peak(energy, scale):
    """Opening and value of the largest stress, by direct search."""
    unit = abs(energy(0.0)) / scale
    found = minimize_scalar(lambda y: -slope(energy, y * scale, scale) / unit,
                            bounds=(0, 5), method="bounded",
                            options={"xatol": 1e-9})
    return found.x * scale, -found.fun * unit


# ---- The universal law: peak, uniqueness, work ----
for test_work, test_length in [(1.0, 1.0), (3.7, 0.4), (0.2, 2.5)]:
    def law(x):
        return universal_energy(x, test_work, test_length)
    place, height = find_peak(law, test_length)
    assert abs(place / test_length - 1) < 1e-5
    assert abs(height * np.e * test_length / test_work - 1) < 1e-9
    grid = np.linspace(0, 20 * test_length, 4001)
    rises = np.diff(slope(law, grid, test_length)) > 0
    assert np.count_nonzero(rises[1:] != rises[:-1]) == 1
    total = quad(lambda x: slope(law, x, test_length), 0, 40 * test_length)[0]
    early = quad(lambda x: slope(law, x, test_length), 0, test_length)[0]
    assert abs(total / test_work - 1) < 1e-7
    assert abs(early / test_work - (1 - 2 / np.e)) < 1e-8


# ---- Two different decay rates, at equal work and equal stiffness ----
def shape_ratio(rate_ratio):
    half_log = np.log(rate_ratio) / 2
    return np.exp(1 - half_log / np.tanh(half_log))


for r in (1.2, 1.5, 4.0):
    def two_rates(x):
        return -(r * np.exp(-x) - np.exp(-r * x)) / (r - 1)
    step = 1e-3
    stiffness = (two_rates(step) - 2 * two_rates(0.0)
                 + two_rates(-step)) / step**2
    direct_ratio = find_peak(two_rates, 1.0)[1] * np.e / np.sqrt(stiffness)
    assert abs(direct_ratio - shape_ratio(r)) < 1e-5
x_test = np.linspace(0, 8, 50)
r = 1 + 1e-5
near_limit = -(r * np.exp(-x_test) - np.exp(-r * x_test)) / (r - 1)
assert np.max(abs(near_limit - universal_energy(x_test, 1, 1))) < 1e-4

# ---- Rigid-ion model of MgO, SI units ----
d = 0.21e-9
C11 = 300e9
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0)
odd = np.arange(-9, 10, 2)
wave = np.pi / d * np.hypot(*np.meshgrid(odd, odd)).ravel()
plane_number = np.arange(1, 13)[:, None]
plane_sign = (-1.0) ** (plane_number + 1)


def attraction(x, charge, power, order):
    """Coulomb attraction per area of planes at distances n*d + x, weighted
    by n**power; order counts factors of the decay rate."""
    amplitude = charge**2 * coulomb * 2 * np.pi / (d**4 * wave)
    terms = amplitude * wave**order * np.exp(-wave * (plane_number * d + x))
    return np.sum(plane_sign * plane_number**power * terms)


def rigid_ion(charge):
    """Repulsion fixed by zero stress and C11; returns the model's results."""
    pull = attraction(0, charge, 1, 1)
    rho = pull / (C11 / d + attraction(0, charge, 2, 2))
    strength = pull * rho

    def energy(x):
        return strength * np.exp(-x / rho) - attraction(x, charge, 1, 0)
    k = pull / rho - attraction(0, charge, 1, 2)
    return energy, -energy(0.0), k, rho, strength


charge = 2.0
ion_energy, two_gamma, k, rho, strength = rigid_ion(charge)

# Direct lattice sums with fractional charges on the outer boundary
N = 20
i = np.arange(-N, N + 1)
w = np.where(abs(i) == N, 0.5, 1.0)
X, Y, Z = np.meshgrid(i, i, i, indexing="ij")
R = np.sqrt(X**2 + Y**2 + Z**2).astype(float)
R[N, N, N] = np.inf
weights = w[:, None, None] * w[None, :, None] * w[None, None, :]
madelung = -np.sum(weights * (1.0 - 2 * ((X + Y + Z) % 2)) / R)
pull_number = attraction(0, charge, 1, 1) * d**4 / (charge**2 * coulomb)
assert abs(pull_number - madelung / 6) < 1e-4
N = 200
i = np.arange(-N, N + 1)
w = np.where(abs(i) == N, 0.5, 1.0)
X, Y = np.meshgrid(i, i, indexing="ij")
direct_plane = np.sum(np.outer(w, w) * (1.0 - 2 * ((X + Y) % 2))
                      / np.sqrt(X**2 + Y**2 + 1.0))
wave_plane = np.sum(2 * np.pi / (wave * d) * np.exp(-wave * d))
assert abs(direct_plane - wave_plane) < 1e-5


# Elastic constant and gap stiffness by finite differences of energies
def strained_energy(strain):
    spacing = d * (1 + strain)
    amplitude = charge**2 * coulomb * 2 * np.pi / (d**4 * wave)
    electric = np.sum(plane_sign * amplitude
                      * np.exp(-wave * plane_number * spacing))
    return strength * np.exp(-(spacing - d) / rho) - electric


s = 1e-3
curvature = (strained_energy(s) - 2 * strained_energy(0)
             + strained_energy(-s)) / s**2
assert abs(curvature / d / C11 - 1) < 1e-3
assert abs(strained_energy(s) - strained_energy(-s)) / (2 * s * d) < 1e-3 * C11
step = 1e-3 * d
k_direct = (ion_energy(step) - 2 * ion_energy(0.0)
            + ion_energy(-step)) / step**2
assert abs(k_direct / k - 1) < 1e-3

# ---- Universal law fed only with the model's work and stiffness ----
length = np.sqrt(two_gamma / k)
peak = two_gamma / (np.e * length)
ion_place, ion_peak = find_peak(ion_energy, length)
assert abs(ion_peak / peak - 1) < 0.05
rate_ratio = 1 / (rho * wave.min())
assert abs(ion_peak / peak - shape_ratio(rate_ratio)) < 0.01
openings = np.linspace(0, 10 * length, 400)
energy_error = max(abs(ion_energy(x) - universal_energy(x, two_gamma, length))
                   for x in openings) / two_gamma
assert energy_error < 0.03


# ---- Neglected effects ----
# Outermost plane of each half free to move along the normal
def outer_plane(shift):
    return strength * np.exp(-shift / rho) - attraction(shift, charge, 0, 0)


relaxed = minimize_scalar(lambda y: outer_plane(y * d), bounds=(-0.1, 0.1),
                          method="bounded", options={"xatol": 1e-9})
relax_fraction = 2 * (outer_plane(0.0) - relaxed.fun) / two_gamma
assert 0 <= relax_fraction < 0.1

# Lower ionic charge with C11 held fixed
low_charge = 0.9 * charge
low_energy, low_work, low_k, _, _ = rigid_ion(low_charge)
low_peak = find_peak(low_energy, np.sqrt(low_work / low_k))[1]

# Motion of one Mg-O pair across the gap, as a quantum oscillator
T = 300.0
mass_Mg, mass_O = 24.305, 15.999
reduced_mass = mass_Mg * mass_O / (mass_Mg + mass_O) * const.atomic_mass
omega = np.sqrt(k * d**2 / reduced_mass)
quantum = const.hbar * omega
variance = (const.hbar / (2 * reduced_mass * omega)
            / np.tanh(quantum / (2 * const.k * T)))
levels = np.arange(400)
boltzmann = np.exp(-levels * quantum / (const.k * T))
mean_energy = quantum * np.sum((levels + 0.5) * boltzmann) / boltzmann.sum()
assert abs(variance * k * d**2 / mean_energy - 1) < 1e-9
thermal_factor = np.exp(-variance / (2 * length**2))
nodes, node_weights = np.polynomial.hermite.hermgauss(40)
shifts = np.sqrt(2 * variance) * nodes


def averaged_stress(y):
    stress = slope(lambda x: universal_energy(x, two_gamma, length),
                   y * length + shifts, length)
    return np.sum(node_weights * stress) / np.sqrt(np.pi) / peak


averaged = minimize_scalar(lambda y: -averaged_stress(y), bounds=(0, 5),
                           method="bounded", options={"xatol": 1e-9})
assert abs(-averaged.fun - thermal_factor) < 1e-7

# Long crack in a layer between rigid plates: equal energy, intact and open
h = 100e-9
crack_stress = np.sqrt(2 * C11 * two_gamma / h)
layer_stiffness = C11 / (h - d)


def layer_state(stretch, low, high):
    def energy(y):
        return (0.5 * layer_stiffness * (stretch - y * length)**2
                + universal_energy(y * length, two_gamma, length))
    return minimize_scalar(energy, bounds=(low, high), method="bounded",
                           options={"xatol": 1e-9})


def energy_gap(stretch):
    intact = layer_state(stretch, 0, 1)
    opened = layer_state(stretch, stretch / length - 5, stretch / length)
    return intact.fun - opened.fun


guess = crack_stress * h / C11
stretch = brentq(energy_gap, 0.6 * guess, 1.5 * guess, xtol=1e-16)
intact_opening = layer_state(stretch, 0, 1).x * length
layer_stress = layer_stiffness * (stretch - intact_opening)
assert abs(layer_stress / crack_stress - 1) < 0.005
h_equal = 2 * np.e**2 * C11 / k
h_search = brentq(lambda t: np.sqrt(2 * C11 * two_gamma / t) / peak - 1,
                  0.1e-9, 1e-6, xtol=1e-18)
assert abs(h_search / h_equal - 1) < 1e-6

# ---- Printed numbers ----
nm, GPa = 1e-9, 1e9
print("INPUTS (d and C11 are rough values for MgO)")
print(f"plane spacing d                       {d/nm:.3f} nm")
print(f"modulus C11                           {C11/GPa:.0f} GPa")
print(f"ionic charge                          {charge:.1f} e")
print("RIGID-ION MODEL")
print(f"Madelung constant, direct sum         {madelung:.4f}")
print(f"pull number (Madelung/6)              {pull_number:.5f}")
print(f"repulsion decay length rho            {rho/nm:.5f} nm")
print(f"slowest Coulomb decay length          {1/wave.min()/nm:.5f} nm")
print(f"work of separation 2 gamma            {two_gamma:.3f} J/m2")
print(f"surface energy gamma                  {two_gamma/2:.3f} J/m2")
print(f"2 gamma in other units                "
      f"{two_gamma*nm**2/const.e:.2f} eV/nm2")
print(f"gap stiffness k                       {k*nm/GPa:.1f} GPa/nm")
print(f"C11/d                                 {C11/d*nm/GPa:.1f} GPa/nm")
print(f"k d/C11                               {k*d/C11:.4f}")
print(f"model's own peak stress               {ion_peak/GPa:.2f} GPa")
print(f"model's own peak opening              {ion_place/nm:.5f} nm")
print("UNIVERSAL LAW FROM 2 gamma AND k")
print(f"decay length l = peak opening         {length/nm:.5f} nm")
print(f"peak stress 2 gamma/(e l)             {peak/GPa:.2f} GPa")
print(f"peak stress / C11                     {peak/C11:.4f}")
print(f"share of work spent at peak           {1-2/np.e:.4f}")
print(f"work spent at peak                    "
      f"{two_gamma*(1-2/np.e):.3f} J/m2")
print("SHAPE ERROR")
print(f"model peak / universal peak           {ion_peak/peak:.4f}")
print(f"ratio of decay rates                  {rate_ratio:.4f}")
print(f"two-rate formula for peak ratio       {shape_ratio(rate_ratio):.4f}")
print(f"largest energy error / 2 gamma        {energy_error:.4f}")
print("OTHER NEGLECTED EFFECTS")
print(f"outer-plane shift (minus = inward)    {relaxed.x*d/nm:.5f} nm")
print(f"relaxation energy / 2 gamma           {relax_fraction:.5f}")
print(f"lower charge tried                    {low_charge:.1f} e")
print(f"2 gamma at lower charge               {low_work:.3f} J/m2")
print(f"model peak at lower charge            {low_peak/GPa:.2f} GPa")
print(f"temperature                           {T:.0f} K")
print(f"masses of Mg and O                    {mass_Mg:.3f}, {mass_O:.3f} u")
print(f"oscillator quantum                    {quantum/const.e*1e3:.1f} meV")
print(f"rms opening of one pair               {np.sqrt(variance)/nm:.5f} nm")
print(f"factor on peak from this motion       {thermal_factor:.4f}")
print(f"layer thickness h                     {h/nm:.0f} nm")
print(f"long-crack stress, formula            {crack_stress/GPa:.3f} GPa")
print(f"long-crack stress, equal energies     {layer_stress/GPa:.3f} GPa")
print(f"long-crack stress / universal peak    {crack_stress/peak:.4f}")
print(f"thickness where formula equals peak   {h_equal/nm:.2f} nm")
print("OK")
```

Running it gives:

```
INPUTS (d and C11 are rough values for MgO)
plane spacing d                       0.210 nm
modulus C11                           300 GPa
ionic charge                          2.0 e
RIGID-ION MODEL
Madelung constant, direct sum         1.7476
pull number (Madelung/6)              0.29126
repulsion decay length rho            0.03202 nm
slowest Coulomb decay length          0.04727 nm
work of separation 2 gamma            2.076 J/m2
surface energy gamma                  1.038 J/m2
2 gamma in other units                12.96 eV/nm2
gap stiffness k                       1361.2 GPa/nm
C11/d                                 1428.6 GPa/nm
k d/C11                               0.9528
model's own peak stress               19.35 GPa
model's own peak opening              0.03882 nm
UNIVERSAL LAW FROM 2 gamma AND k
decay length l = peak opening         0.03906 nm
peak stress 2 gamma/(e l)             19.56 GPa
peak stress / C11                     0.0652
share of work spent at peak           0.2642
work spent at peak                    0.549 J/m2
SHAPE ERROR
model peak / universal peak           0.9891
ratio of decay rates                  1.4762
two-rate formula for peak ratio       0.9875
largest energy error / 2 gamma        0.0075
OTHER NEGLECTED EFFECTS
outer-plane shift (minus = inward)    -0.00118 nm
relaxation energy / 2 gamma           0.00092
lower charge tried                    1.8 e
2 gamma at lower charge               1.940 J/m2
model peak at lower charge            18.68 GPa
temperature                           300 K
masses of Mg and O                    24.305, 15.999 u
oscillator quantum                    40.3 meV
rms opening of one pair               0.00908 nm
factor on peak from this motion       0.9733
layer thickness h                     100 nm
long-crack stress, formula            3.530 GPa
long-crack stress, equal energies     3.529 GPa
long-crack stress / universal peak    0.1805
thickness where formula equals peak   3.26 nm
OK
```
